# Temperature field and voltage–temperature relation of a constricted contact

## Premises

The mushroom cell is modelled as a homogeneous half-space $r>a$ around a hemispherical heater of radius $a$. Current $I$ spreads radially, the flat surface outside the heater is insulating, and $T\to T_0$ far away. Conduction is steady and local, without thermoelectric effects. The resistivity $\rho$ and thermal conductivity $\kappa$ are constant in the cell model. $V$ is the voltage across the half-space, without any interface drop. The heater stays at $T_0$ and takes up heat through an interface conductance $h$ per area, so that $\kappa T'(a)=h[T(a)-T_0]$.

## Results

**Cell.** With $\beta=ha/\kappa$,

$$T=T_0+\frac Cr-\frac B{r^2},\quad B=\frac{\rho I^2}{8\pi^2\kappa},\quad C=\frac Ba\,\frac{2+\beta}{1+\beta}.$$

The peak lies at $r_p=2a(1+\beta)/(2+\beta)$ and has the height

$$\Delta T=\frac{V^2}{8\rho\kappa}\left(\frac{2+\beta}{1+\beta}\right)^2 .$$

An adiabatic heater ($\beta\to0$) gives $V^2/(2\rho\kappa)$ at $r=a$. An isothermal one ($\beta\to\infty$) gives $V^2/(8\rho\kappa)$ at $r=2a$.

**Kohlrausch relation.** Let a homogeneous body of any shape, with $\rho(T)$ and $\kappa(T)$, have two equipotential contacts at $T_0$ and be insulated elsewhere. Its peak temperature $T_m$ obeys

$$V^2=8\int_{T_0}^{T_m}\rho\kappa\,dT .$$

Under the Wiedemann–Franz law, $\rho\kappa=L_0T$ with $L_0=\pi^2k_B^2/(3e^2)$, this becomes $V^2=4L_0(T_m^2-T_0^2)$.

**W–W constriction.** Two tungsten bodies are represented by equal hemispherical shells $a<r<a+d$. Their inner surfaces are joined by a link without resistance, and their outer surfaces are held at $T_0$. The metal is assumed to obey the Wiedemann–Franz law with constant $\kappa$. With $V$ now the total voltage and $v=V/(2\sqrt{L_0}\,T_0)$,

$$T_m=T_0\sqrt{1+v^2},\quad I=\frac{2\pi\kappa\ell}{\sqrt{L_0}}\arctan v,\quad \ell=a+\frac{a^2}{d}.$$

## Dimensional analysis

In the cell, $\Delta T,V,\rho,\kappa,a,h$ involve four independent units (V, A, m, K). Two groups remain, $\rho\kappa\Delta T/V^2$ and $\beta$. The radius therefore enters the peak at fixed $V$ through $\beta$ alone.

In the constriction, $T_m/T_0$ could depend on $v$ and $a/d$. The Kohlrausch relation removes $a/d$. The current group is $I\sqrt{L_0}/(\kappa a)$.

## Regimes and crossovers

With $I_s=\pi^2\kappa\ell/\sqrt{L_0}$, the leading terms and first corrections are:

| Parameter | Small | Large | Crossover |
|---|---|---|---|
| $\beta$ | $\Delta T\approx\frac{V^2}{2\rho\kappa}(1-\beta)$ | $\Delta T\approx\frac{V^2}{8\rho\kappa}(1+\frac2\beta)$ | $\beta=\sqrt2$: geometric mean of the limits |
| $v$ | $T_m\approx T_0(1+\frac{v^2}2)$ | $T_m\approx T_0(v+\frac1{2v})$ | $v=1$: equal leading terms |
| $v$ | $I\approx\frac{2I_s}\pi(v-\frac{v^3}3)$ | $I\approx I_s(1-\frac2{\pi v})$ | $v=1$: $I=I_s/2$ |
| $d/a$ | $\ell=\frac{a^2}d(1+\frac da)$ | $\ell=a(1+\frac ad)$ | $d=a$: equal terms |

If reset means reaching a fixed $\Delta T$, the cell needs

$$I_\mathrm{reset}=4\pi a\sqrt{\frac{2\kappa\Delta T}{\rho}}\;\frac{1+\beta}{2+\beta}.$$

Both limits give $I_\mathrm{reset}\propto a$, with twice the slope in the isothermal one. At fixed $h$ and $\kappa$, shrinking $a$ leads to the adiabatic limit. The crossover radius is $\sqrt2\,\kappa/h$, or 14.1 nm for assumed values $\kappa=$ 0.5 W/(m K) and $h=$ 5 × 10⁷ W/(m² K).

## Numbers for the W–W model

At $T_0=$ 300 K, the crossover $v=1$ lies at 93.8 mV, where $T_m=$ 424 K. A chosen peak of 1500 K requires $V=$ 459 mV, whatever $a$, $d$ and $\kappa$ are.

At this voltage the small-$v$ form gives $T_m=$ 3900 K. The leading large-$v$ term gives 1470 K, and its correction brings this to 1500.3 K.

For assumed values $a=$ 100 nm, $d=$ 1000 nm and $\kappa=$ 100 W/(m K), the current is 0.606 A and its large-$v$ limit $I_s$ is 0.695 A.

Within the premises, a pair $(V,T_m)$ tests the Wiedemann–Franz law without the geometry: $V^2/[4(T_m^2-T_0^2)]$ must equal $L_0=$ 2.44 × 10⁻⁸ V²/K².

## Proofs

**Cell.** The current density is $J=I/(2\pi r^2)$, so heat balance reads

$$\frac{\kappa}{r^2}(r^2T')'=-\frac{\rho I^2}{4\pi^2r^4}.$$

Two integrations give the stated field, and the heater condition fixes $C$. Setting $T'=0$ gives $r_p=2B/C$ and $\Delta T=C^2/(4B)$. Inserting $V=\rho I/(2\pi a)$ gives the peak formula.

**Kohlrausch relation.** Let $\sigma=1/\rho$, let the potential $\varphi$ be $\pm V/2$ at the contacts, and let $\Theta=\int_{T_0}^{T}\rho\kappa\,dT'$. Then $\kappa\nabla T=\sigma\nabla\Theta$. Charge conservation gives $\sigma|\nabla\varphi|^2=\nabla\cdot(\sigma\varphi\nabla\varphi)$, so the heat balance becomes

$$\nabla\cdot(\sigma\nabla W)=0,\qquad W=\Theta+\tfrac12\varphi^2 .$$

On the contacts $W=V^2/8$; elsewhere on the boundary its normal derivative vanishes. Multiplying by $W-V^2/8$ and integrating by parts gives $\int\sigma|\nabla W|^2\,d^3r=0$. Hence $\Theta=V^2/8-\varphi^2/2$ throughout, with its maximum at $\varphi=0$.

**Constriction.** By symmetry no heat crosses $r=a$. With $\rho=L_0T/\kappa$, the heat balance and $T'(a)=0$ are satisfied by

$$T=T_m\cos x,\qquad x=\frac{\sqrt{L_0}\,I}{2\pi\kappa}\left(\frac1a-\frac1r\right).$$

Integrating $\rho J$ over one shell gives $V/2=\sqrt{L_0}\,T_m\sin x_d$, where $x_d$ is the value of $x$ at $r=a+d$. There $T_0=T_m\cos x_d$, so $\tan x_d=v$. Since $1/a-1/(a+d)=1/\ell$, the formulas for $T_m$ and $I$ follow.